# LDOS Preconditioning of Density Mixing on a Metal–Vacuum Slab: test program

```python
# LDOS (Herbst-Levitt) preconditioner for density mixing on a jellium metal-vacuum slab.
# Result under test (atomic units; v = 4 pi/G^2 for G != 0; D(z) = d rho/d mu, Dtot = int D):
#   chi0  = chi_mu + |D><D|/Dtot   exact fixed-N response (chi_mu: fixed chemical potential)
#   chi_L = -D delta + |D><D|/Dtot,  P = 1 - chi_L v,  eps = 1 - chi0 (v + fxc)
#   P^-1 eps has a size-independent spectrum (within [1/(1+C), 2], C = 4 pi rho_max/(8 T^2),
#   when fxc is dropped); plain, Kerker and rank-one-free mixing have kappa ~ L^2.
# Subbands phi_i, e_i; areal occupation F = (T/pi) ln(1+exp((mu-e)/T)); f = Fermi function.
# d = slab thickness, w = vacuum, L = d + w, kTF^2 = 4 kF/pi, alpha = damping.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.special import erf, expit
from scipy.optimize import brentq
from scipy.linalg import eigh
from pyscf.dft import libxc

a0 = pc['Bohr radius'][0]*1e10
Ha = pc['Hartree energy in eV'][0]
pi = np.pi
n0_A, sig_A, T_eV, ecut_eV, shift_A, alpha, floor = 0.06, 0.5, 0.1, 80.0, 0.002, 0.8, 1e-10
n0, sig, T, Gmax = n0_A*a0**3, sig_A/a0, T_eV/Ha, np.sqrt(2*ecut_eV/Ha)
kF = (3*pi**2*n0)**(1/3)
k2 = 4*kF/pi
rng = np.random.default_rng(1)
occ = lambda e, mu: T/pi*np.logaddexp(0, (mu-e)/T)
fermi = lambda e, mu: expit((mu-e)/T)

def xc(rho):
    out = libxc.eval_xc('LDA_X,LDA_C_PW', np.maximum(rho, floor), spin=0, deriv=2)
    return np.ravel(out[1][0]), np.where(rho > floor, np.ravel(out[2][0]), 0.0)

class Slab:
    def __init__(s, L_A):
        s.L = L_A/a0; s.d = s.L/2; s.w = s.L - s.d
        m = int(Gmax*s.L/(2*pi)); s.N = 4*m + 4; s.dz = s.L/s.N
        s.z = (np.arange(s.N) - s.N//2)*s.dz
        def waves(mm):
            G = 2*pi*np.arange(1, mm+1)/s.L; a = np.outer(s.z, G)
            return np.hstack([np.cos(a), np.sin(a)])*np.sqrt(2/s.N), np.r_[G, G]
        B, G = waves(m)
        s.B = np.hstack([np.full((s.N, 1), s.N**-0.5), B]); s.kin = np.r_[0, G**2/2]
        s.C, s.G = waves(2*m); s.vG = 4*pi/s.G**2
        s.Vc = (s.C*s.vG) @ s.C.T
        s.PK = np.eye(s.N) - (s.C*(k2/(s.G**2 + k2))) @ s.C.T
        s.bg = s.profile(0.0); s.Ns = s.bg.sum()*s.dz
    def profile(s, x):
        r = np.sqrt(2)*sig
        return n0/2*(erf((s.z-x+s.d/2)/r) - erf((s.z-x-s.d/2)/r))
    def pot(s, rho):
        return s.Vc @ (rho - s.bg) + xc(rho)[0]
    def solve(s, V):
        e, U = np.linalg.eigh(np.diag(s.kin) + s.B.T @ (V[:, None]*s.B))
        mu = brentq(lambda x: occ(e, x).sum() - s.Ns, e[0]-1, e[0]+3, xtol=1e-15)
        phi = s.B @ U/np.sqrt(s.dz)
        return dict(e=e, mu=mu, phi=phi, rho=phi**2 @ occ(e, mu), D=phi**2 @ fermi(e, mu)/pi)
    def ldos_solve(s, D, R, rank_one=True):
        chi_v = -D[:, None]*s.Vc
        if rank_one:
            chi_v = chi_v + np.outer(D, D @ s.Vc)/D.sum()
        return np.linalg.solve(np.eye(s.N) - chi_v, R)
    def scf(s, mode, al, rho, nmax, tol=0.0):
        hist = []
        for _ in range(nmax):
            st = s.solve(s.pot(rho)); R = st['rho'] - rho
            x = s.ldos_solve(st['D'], R) if mode == 'ldos' else (s.PK @ R if mode == 'kerker' else R)
            hist.append((abs(x).max()/n0, np.linalg.norm(x)))
            rho = rho + al*x
            if hist[-1][0] < tol:
                break
        return rho, np.array(hist)

def mean_weight(e, mu):
    F = occ(e, mu); de = e[None, :] - e[:, None]; close = abs(de) < 1e-7
    mid = fermi((e[None, :] + e[:, None])/2, mu)/pi
    return np.where(close, mid, (F[:, None] - F[None, :])/np.where(close, 1, de))

def chi_mu(s, st):
    act = fermi(st['e'], st['mu']) > 1e-12
    W = -mean_weight(st['e'], st['mu'])*np.where(act, 1.0, 2.0)[None, :]
    chi = np.zeros((s.N, s.N))
    for i in np.where(act)[0]:
        M = st['phi']*st['phi'][:, [i]]
        chi += (M*W[i]) @ M.T
    return chi*s.dz

def gmres_count(M, b, tol=1e-6):
    nb = np.linalg.norm(b); Q = [b/nb]; H = np.zeros((301, 300))
    for k in range(300):
        u = M @ Q[k]
        for _ in range(2):
            for j in range(k+1):
                h = Q[j] @ u; H[j, k] += h; u = u - h*Q[j]
        H[k+1, k] = np.linalg.norm(u); Q.append(u/H[k+1, k])
        g = np.zeros(k+2); g[0] = 1
        y = np.linalg.lstsq(H[:k+2, :k+1], g, rcond=None)[0]
        if np.linalg.norm(H[:k+2, :k+1] @ y - g) < tol:
            return k+1
    raise AssertionError('GMRES did not converge')

def damped_count(M, e, al, tol=1e-6):
    A = np.eye(len(e)) - al*M; n = np.linalg.norm(e)
    for k in range(1, 40001):
        e = A @ e
        if e @ e < (tol*n)**2:
            return k
    raise AssertionError('damped iteration did not converge')

print(f"n0 = {n0_A} 1/A^3, edge width = {sig_A} A, T = {T_eV} eV, cutoff = {ecut_eV} eV")
print(f"alpha = {alpha}, shift of starting density = {shift_A} A")
print(f"kF = {kF/a0:.4f} 1/A, EF = {kF**2/2*Ha:.3f} eV, kTF = {np.sqrt(k2)/a0:.4f} 1/A")
# trapezoid versus mean of the Fermi function (energies in units of T)
a = rng.uniform(-30, 30, 20000); dl = 10**rng.uniform(-2, 1.6, 20000)
mean = (np.logaddexp(0, -a) - np.logaddexp(0, -a-dl))/dl
trap = (expit(-a) + expit(-a-dl))/2
assert np.all(mean <= 2*trap) and np.all(abs(trap - mean) <= mean*dl**2/8)
print(f"max mean/trap = {(mean/trap).max():.3f}, max 8|trap-mean|/(mean Delta^2/T^2) = {(8*abs(trap-mean)/(mean*dl**2)).max():.3f}")
# uniform gas: subband sum for D against kF/pi^2
Lb = 4000.0; eb = (2*pi*np.arange(-2000, 2001)/Lb)**2/2
mub = brentq(lambda x: occ(eb, x).sum() - n0*Lb, 0, 1)
Db = fermi(eb, mub).sum()/(pi*Lb)
assert abs(Db*pi**2/kF - 1) < 2e-3
print(f"bulk D: subband sum {Db/Ha/a0**3:.5f}, kF/pi^2 {kF/pi**2/Ha/a0**3:.5f} 1/(eV A^3)")
xr = brentq(lambda x: np.sin(x) + x*np.cos(x), pi/2, pi)
print(f"root of tan x = -x: x = {xr:.4f}")

names = ['plain', 'kerker', 'no-rank1', 'ldos']
res = {n: [] for n in names}; nl = []; max_imag = 0.0
for L_A in (20, 40, 80, 160):
    s = Slab(L_A); start = s.profile(shift_A/a0)
    rho, hist = s.scf('ldos', alpha, start, 200, 1e-9)
    assert hist[-1, 0] < 1e-9 and abs(rho.sum()*s.dz/s.Ns - 1) < 1e-10
    nl.append(int(np.argmax(hist[:, 0] < 1e-7)) + 1)
    V = s.pot(rho); st = s.solve(V); D = st['D']; Dtot = D.sum()*s.dz
    cmu = chi_mu(s, st); r1 = np.outer(D, D)/D.sum()
    c0 = cmu + r1; cL = -np.diag(D) + r1
    C = s.C; I = np.eye(C.shape[1])
    X0, XL, XN = C.T @ c0 @ C, C.T @ cL @ C, -C.T @ (D[:, None]*C)
    eps = I - X0*s.vG - C.T @ ((c0*xc(rho)[1]) @ C)
    Wf = (s.Vc @ (rho - s.bg))[0] - st['mu']
    print(f"L = {L_A} A: {len(s.kin)} waves, W = {Wf*Ha:.3f} eV, Dtot = {Dtot/Ha/a0**2:.3f} 1/(eV A^2), nonlinear LDOS its = {nl[-1]}")
    b = rng.standard_normal(len(I))
    mats = [eps, (s.G**2/(s.G**2 + k2))[:, None]*eps,
            np.linalg.solve(I - XN*s.vG, eps), np.linalg.solve(I - XL*s.vG, eps)]
    for n, M in zip(names, mats):
        lam = np.linalg.eigvals(M); lo, hi = lam.real.min(), lam.real.max()
        max_imag = max(max_imag, abs(lam.imag).max()); assert lo > 0
        r = (lo, hi, hi/lo, damped_count(M, b, 2/(lo+hi)), gmres_count(M, b))
        res[n].append(r)
        print(f"  {n:8s} lmin {lo:.5f} lmax {hi:.3f} kappa {r[2]:.2f} damped {r[3]} gmres {r[4]}")
    sym = lambda A: (A + A.T)/2
    lr = eigh(sym(np.diag(1/s.vG) - X0), sym(np.diag(1/s.vG) - XL), eigvals_only=True)
    Cb = 4*pi*rho.max()/(8*T**2)
    assert 1/(1+Cb) <= lr[0] and lr[-1] <= 2
    assert np.linalg.eigvalsh(sym(cL)).max() < 1e-12
    print(f"  ldos without fxc: lmin {lr[0]:.4f} lmax {lr[-1]:.4f}, bound 1/(1+C) = {1/(1+Cb):.2e}")
    if L_A in (20, 40):   # nonlinear Kerker decay rate against the Jacobian
        nk = 150 if L_A == 20 else 400
        hk = s.scf('kerker', alpha, start, nk)[1][:, 1]
        slow = 1 - (hk[-1]/hk[-51])**(1/50); pred = alpha*res['kerker'][-1][0]
        assert abs(slow/pred - 1) < 0.10
        print(f"  nonlinear Kerker 1-rate = {slow:.5f}, alpha*lmin = {pred:.5f}")
    if L_A == 40:
        dV = 0.3 + np.sin(2*pi*s.z/s.L) + np.exp(-((s.z - s.d/2)/3)**2); h = 1e-5
        p, q = s.solve(V + h*dV), s.solve(V - h*dV)
        fd = (p['rho'] - q['rho'])/(2*h)
        e1 = abs(fd - c0 @ dV).max()/abs(fd).max()
        e1n = abs(fd - cmu @ dV).max()/abs(fd).max()
        dmu, dmu_f = (p['mu'] - q['mu'])/(2*h), D @ dV/D.sum()
        fdD = st['phi']**2 @ (occ(st['e'], st['mu']+h) - occ(st['e'], st['mu']-h))/(2*h)
        e2 = abs(cmu.sum(1) + fdD).max()/D.max()
        assert e1 < 1e-4 and e1n > 0.05 and abs(dmu - dmu_f) < 1e-4 and e2 < 1e-4
        assert abs(fdD - D).max() < 1e-4*D.max()
        print(f"  chi0 vs finite diff: rel err {e1:.1e}; without rank-one {e1n:.2f}")
        print(f"  dmu/dh: finite diff {dmu:.5f}, <D,dV>/Dtot {dmu_f:.5f}; row-sum err {e2:.1e}")
        st0 = s.solve(s.pot(start)); R = st0['rho'] - start; nR = abs(R).sum()*s.dz
        qa = s.ldos_solve(st0['D'], R).sum()*s.dz
        qb = s.ldos_solve(st0['D'], R, False).sum()*s.dz
        assert abs(qa) < 1e-10*nR and abs(qb) > 1e-3*nR
        print(f"  int|R| = {nR/a0**2:.4f}; charge in step: with {qa/a0**2:.1e}, without {qb/a0**2:.5f} e/A^2")
        Gf = 2*pi*np.fft.fftfreq(s.N, s.dz); Rn = C @ (C.T @ R)
        xk = np.fft.ifft(np.fft.fft(Rn)*Gf**2/(Gf**2 + k2)).real
        ek = abs(s.ldos_solve(np.full(s.N, k2/(4*pi)), Rn) - xk).max()/abs(xk).max()
        assert ek < 1e-10
        hp = s.scf('plain', 3/res['plain'][-1][1], rho*(1 + 1e-8*np.sin(2*pi*s.z/s.L)), 10)[1][:, 1]
        assert abs(hp[-1]/hp[-2] - 2) < 0.04
        print(f"  uniform D vs Kerker err {ek:.1e}; plain growth at alpha=3/lmax: {hp[-1]/hp[-2]:.4f}")

# largest slab: error identity, f-sum rule, Lindhard constant with a Gaussian probe
sg = 1.5/a0; Vp = np.exp(-s.z**2/(2*sg**2)); dVp = -s.z/sg**2*Vp
Q0, QL = -Vp @ c0 @ Vp*s.dz, -Vp @ cL @ Vp*s.dz
e, mu = st['e'], st['mu']; V2 = (st['phi'].T @ (Vp[:, None]*st['phi'])*s.dz)**2
f, F = fermi(e, mu)/pi, occ(e, mu)
ident = (((f[:, None] + f[None, :])/2 - mean_weight(e, mu))*V2).sum()
assert abs(QL - Q0 - ident) < 1e-5*QL
fs = ((F[:, None] - F[None, :])*(e[None, :] - e[:, None])*V2).sum()
fs_ref = st['rho'] @ dVp**2*s.dz
assert abs(fs/fs_ref - 1) < 1e-4
cg, cl = (QL - Q0)/(dVp @ dVp*s.dz/(4*pi)), k2/(12*kF**2)
assert abs(cg/cl - 1) < 0.15
print(f"probe width {sg*a0:.1f} A: (QL-Q0)/QL = {(QL-Q0)/QL:.5f}, pair sum/QL = {ident/QL:.5f}, f-sum ratio {fs/fs_ref:.6f}")
print(f"gradient constant: slab {cg:.4f}, kTF^2/(12 kF^2) = {cl:.4f}; C = {Cb:.0f}")
# step-profile predictions against the computed spectra
qv = 2*xr/s.w
pred = [1 + k2*s.d**2/(4*xr**2), qv**2/(qv**2 + k2), 12*s.L**2/(k2*s.w**3*s.d)]
got = [res['plain'][-1][1], res['kerker'][-1][0], res['no-rank1'][-1][0]]
for n, pr, g in zip(names, pred, got):
    assert abs(g/pr - 1) < 0.20   # sharp-step model; the Kerker and no-rank1 formulas are leading order in 1/L
    slope = np.log2(res[n][-1][2]/res[n][-2][2])
    assert 1.6 < slope < 2.4 and res[n][-1][3] > 3*res[n][-2][3]
    print(f"L = 160 A {n}: extreme eigenvalue {g:.5g}, step model {pr:.5g}, dln(kappa)/dlnL = {slope:.2f}")
ld = np.array(res['ldos'])
assert ld[:, 2].max() < 4 and ld[:, 2].max() < 1.5*ld[:, 2].min()
assert ld[:, 3].max() <= 1.5*ld[:, 3].min() and ld[:, 4].max() <= 1.5*ld[:, 4].min()
assert max(nl) <= 1.5*min(nl) and max(nl) <= 60
for n in ('plain', 'kerker'):
    assert res[n][-1][4] > 1.8*res[n][0][4]
print(f"largest imaginary part of any eigenvalue = {max_imag:.1e}")
print("tolerances: linear counts 1e-6 reduction; nonlinear max|step|/n0 < 1e-7")
print("done: every assertion held")
```

It prints:

```
n0 = 0.06 1/A^3, edge width = 0.5 A, T = 0.1 eV, cutoff = 80.0 eV
alpha = 0.8, shift of starting density = 0.002 A
kF = 1.2111 1/A, EF = 5.589 eV, kTF = 1.7071 1/A
max mean/trap = 1.732, max 8|trap-mean|/(mean Delta^2/T^2) = 0.667
bulk D: subband sum 0.01610, kF/pi^2 0.01610 1/(eV A^3)
root of tan x = -x: x = 2.0288
L = 20 A: 29 waves, W = 3.036 eV, Dtot = 0.170 1/(eV A^2), nonlinear LDOS its = 21
  plain    lmin 0.90111 lmax 20.424 kappa 22.67 damped 146 gmres 10
  kerker   lmin 0.06108 lmax 0.964 kappa 15.78 damped 98 gmres 15
  no-rank1 lmin 0.17051 lmax 1.037 kappa 6.08 damped 36 gmres 9
  ldos     lmin 0.65217 lmax 1.037 kappa 1.59 damped 9 gmres 7
  ldos without fxc: lmin 0.8137 lmax 1.1186, bound 1/(1+C) = 9.50e-04
  nonlinear Kerker 1-rate = 0.04780, alpha*lmin = 0.04886
L = 40 A: 59 waves, W = 3.105 eV, Dtot = 0.336 1/(eV A^2), nonlinear LDOS its = 21
  plain    lmin 0.91170 lmax 76.483 kappa 83.89 damped 546 gmres 15
  kerker   lmin 0.01572 lmax 0.979 kappa 62.28 damped 410 gmres 25
  no-rank1 lmin 0.04643 lmax 1.014 kappa 21.84 damped 142 gmres 9
  ldos     lmin 0.64044 lmax 1.014 kappa 1.58 damped 9 gmres 7
  ldos without fxc: lmin 0.8011 lmax 1.0435, bound 1/(1+C) = 9.50e-04
  nonlinear Kerker 1-rate = 0.01267, alpha*lmin = 0.01257
  chi0 vs finite diff: rel err 3.4e-09; without rank-one 0.23
  dmu/dh: finite diff 0.38846, <D,dV>/Dtot 0.38846; row-sum err 8.3e-09
  int|R| = 0.0560; charge in step: with -3.9e-16, without 0.00818 e/A^2
  uniform D vs Kerker err 5.6e-15; plain growth at alpha=3/lmax: 2.0000
L = 80 A: 117 waves, W = 3.106 eV, Dtot = 0.666 1/(eV A^2), nonlinear LDOS its = 22
  plain    lmin 0.91480 lmax 294.869 kappa 322.33 damped 2102 gmres 22
  kerker   lmin 0.00378 lmax 0.994 kappa 262.64 damped 1536 gmres 42
  no-rank1 lmin 0.01120 lmax 1.000 kappa 89.31 damped 595 gmres 10
  ldos     lmin 0.62536 lmax 1.000 kappa 1.60 damped 10 gmres 7
  ldos without fxc: lmin 0.7838 lmax 1.0000, bound 1/(1+C) = 9.49e-04
L = 160 A: 233 waves, W = 3.103 eV, Dtot = 1.308 1/(eV A^2), nonlinear LDOS its = 22
  plain    lmin 0.91641 lmax 1156.331 kappa 1261.80 damped 8234 gmres 31
  kerker   lmin 0.00091 lmax 0.998 kappa 1092.09 damped 7534 gmres 80
  no-rank1 lmin 0.00271 lmax 1.000 kappa 369.10 damped 2493 gmres 11
  ldos     lmin 0.62717 lmax 1.000 kappa 1.59 damped 10 gmres 7
  ldos without fxc: lmin 0.7858 lmax 1.0003, bound 1/(1+C) = 9.49e-04
probe width 1.5 A: (QL-Q0)/QL = 0.01375, pair sum/QL = 0.01375, f-sum ratio 1.000000
gradient constant: slab 0.1685, kTF^2/(12 kF^2) = 0.1656; C = 1053
L = 160 A plain: extreme eigenvalue 1156.3, step model 1133.8, dln(kappa)/dlnL = 1.97
L = 160 A kerker: extreme eigenvalue 0.0009141, step model 0.00088198, dln(kappa)/dlnL = 2.06
L = 160 A no-rank1: extreme eigenvalue 0.0027093, step model 0.0025737, dln(kappa)/dlnL = 2.05
largest imaginary part of any eigenvalue = 3.2e-03
tolerances: linear counts 1e-6 reduction; nonlinear max|step|/n0 < 1e-7
done: every assertion held
```
